# Apparent Activation Energy of Vapour Uptake in a Deep Trench: verification in Python

```python
"""
Claim under test: a deep, narrow trench with first-order wall reaction takes up
    U = c0*sqrt(2*k*D*w)   per unit trench length,
so its apparent activation energy is half that of k when D and c0 are constant.
k: wall rate constant, D: diffusivity, w: width, L: depth, c0: mouth
concentration, lambda = sqrt(D*w/(2*k)): penetration depth.
Order n = d ln U / d ln k. Apparent energy = -d ln U / d(1/(kB*T)).
The independent side is a two-dimensional finite-volume diffusion solution.
Internal units: micrometre, second, eV, kelvin.
"""
import numpy as np
from scipy import constants, sparse
from scipy.sparse.linalg import spsolve

KB_EV = constants.k / constants.e


def graded_sizes(first, span, ratio=1.12):
    """Cell sizes growing geometrically and filling the given span."""
    count = int(np.ceil(np.log(1 + span * (ratio - 1) / first) / np.log(ratio)))
    sizes = first * ratio ** np.arange(count)
    return sizes * span / sizes.sum()


def solve_trench(rate, diff, width, depth, layer=0.0,
                 field_reacts=False, cells=6):
    """Half trench, mirror plane at its centre, supply concentration 1.

    layer = 0 fixes the concentration at the mouth; otherwise it is fixed
    at height 'layer' above the wafer. Returns trench uptake per unit length,
    cell depths and the concentration next to the mirror plane.
    """
    h = width / (2 * cells)
    count = int(round(depth / h))
    size_x = np.full(count, depth / count)
    size_y = np.full(cells, h)
    above = 0
    if layer > 0:
        outer = graded_sizes(h, layer)[::-1]
        above = len(outer)
        size_x = np.concatenate([outer, size_x])
        size_y = np.concatenate([size_y, graded_sizes(h, 5 * layer)])
    shape = (len(size_x), len(size_y))
    row, col = np.indices(shape)
    is_open = (row < above) | (col < cells)
    number = np.cumsum(is_open.ravel()).reshape(shape) - 1
    dx = np.repeat(size_x[:, None], shape[1], axis=1)
    dy = np.repeat(size_y[None, :], shape[0], axis=0)

    link_x = 2 * diff * dy[:-1] / (dx[:-1] + dx[1:])
    link_y = 2 * diff * dx[:, :-1] / (dy[:, :-1] + dy[:, 1:])
    ok_x = is_open[:-1] & is_open[1:]
    ok_y = is_open[:, :-1] & is_open[:, 1:]
    first = np.concatenate([number[:-1][ok_x], number[:, :-1][ok_y]])
    second = np.concatenate([number[1:][ok_x], number[:, 1:][ok_y]])
    link = np.concatenate([link_x[ok_x], link_y[ok_y]])

    supply = np.zeros(shape)
    supply[0] = 2 * diff * size_y / size_x[0]
    sink = np.zeros(shape)
    sink[above:, cells - 1] += size_x[above:] / (1 / rate + h / (2 * diff))
    sink[-1, :cells] += h / (1 / rate + size_x[-1] / (2 * diff))
    field = np.zeros(shape)
    if field_reacts and layer > 0:
        field[above - 1, cells:] = size_y[cells:] / (
            1 / rate + size_x[above - 1] / (2 * diff))

    total = int(is_open.sum())
    off = sparse.coo_matrix((link, (first, second)), shape=(total, total)).tocsr()
    off = off + off.T
    diagonal = (supply + sink + field)[is_open] + np.asarray(off.sum(axis=1)).ravel()
    conc = spsolve((sparse.diags(diagonal) - off).tocsc(), supply[is_open])
    uptake = 2 * np.sum(sink[is_open] * conc)
    mid = np.cumsum(size_x[above:]) - size_x[above:] / 2
    return uptake, mid, conc[number[above:, 0]]


def numerical_order(rate, *args, **kwargs):
    """d ln U / d ln k from two separate two-dimensional solutions."""
    step = 1.02
    high = solve_trench(rate * step, *args, **kwargs)[0]
    low = solve_trench(rate / step, *args, **kwargs)[0]
    return np.log(high / low) / (2 * np.log(step))


def penetration(rate, diff, width):
    return np.sqrt(diff * width / (2 * rate))


def formula_uptake(rate, diff, width, depth):
    lam = penetration(rate, diff, width)
    return diff * width / lam * np.tanh(depth / lam + np.arctanh(width / (2 * lam)))


def formula_order(rate, diff, width, depth):
    lam = penetration(rate, diff, width)
    phi, b = depth / lam, width / (2 * lam)
    return 0.5 * (1 + 2 * (phi + b / (1 - b**2)) / np.sinh(2 * (phi + np.arctanh(b))))


# Rough round parameters of selective metal deposition in a deep silicon trench
T0 = 480.0              # K
E_WALL = 0.6            # eV
K0 = 0.25e4             # um/s, equal to 0.25 cm/s
D0 = 0.10e8             # um^2/s, equal to 0.10 cm^2/s
D_POWER = 1.75          # D grows as T**D_POWER at fixed total pressure
WIDTH, DEPTH = 5.0, 400.0
LAYER = 1000.0          # um, gas layer above the wafer
P_PRECURSOR, P_TOTAL = 0.1, 760.0   # Torr
MASS_U = 350.0          # precursor mass
ATOM_VOLUME = 0.012     # nm^3 per deposited metal atom


def wall_rate(T):
    return K0 * np.exp(-E_WALL / KB_EV * (1 / T - 1 / T0))


def diffusivity(T):
    return D0 * (T / T0) ** D_POWER


def mouth_density(T):
    """Ideal gas at fixed precursor pressure, molecules per um^3."""
    return P_PRECURSOR * constants.torr / (constants.k * T) * 1e-18


def apparent_energy(depth, vary_d=False, vary_c=False, T_low=T0 - 1, T_high=T0 + 1):
    """Arrhenius slope of the two-dimensional uptake, in eV."""
    logs = []
    for T in (T_low, T_high):
        diff = diffusivity(T) if vary_d else D0
        c0 = mouth_density(T) if vary_c else mouth_density(T0)
        logs.append(np.log(c0 * solve_trench(wall_rate(T), diff, WIDTH, depth)[0]))
    return -(logs[1] - logs[0]) * KB_EV / (1 / T_high - 1 / T_low)


kT = KB_EV * T0
lam0 = penetration(K0, D0, WIDTH)
c_mouth = mouth_density(T0)

# Uptake and order, from shallow to very deep
order_rows = []
for depth in (10.0, 100.0, DEPTH, 2 * DEPTH):
    u_num = solve_trench(K0, D0, WIDTH, depth)[0]
    n_num = numerical_order(K0, D0, WIDTH, depth)
    n_formula = formula_order(K0, D0, WIDTH, depth)
    assert abs(u_num / formula_uptake(K0, D0, WIDTH, depth) - 1) < 2e-3
    assert abs(n_num - n_formula) < 1e-3
    order_rows.append((depth, depth / lam0, n_num, n_formula))
deep_uptake = solve_trench(K0, D0, WIDTH, 2 * DEPTH)[0]
assert abs(deep_uptake / np.sqrt(2 * K0 * D0 * WIDTH) - 1) < 2e-3

# Concentration profile with reacting bottom
u_example, mid, profile = solve_trench(K0, D0, WIDTH, DEPTH)
b0 = WIDTH / (2 * lam0)
s = (DEPTH - mid) / lam0
expected = (np.cosh(s) + b0 * np.sinh(s)) / (
    np.cosh(DEPTH / lam0) + b0 * np.sinh(DEPTH / lam0))
assert np.max(np.abs(profile - expected)) < 2e-3

# Apparent energies in the deep limit
deep_fixed = apparent_energy(2 * DEPTH)
deep_d = apparent_energy(2 * DEPTH, vary_d=True)
deep_both = apparent_energy(2 * DEPTH, vary_d=True, vary_c=True)
assert abs(deep_fixed - E_WALL / 2) < 1e-3
assert abs(deep_d - (E_WALL / 2 + D_POWER * kT / 2)) < 1e-3
assert abs(deep_both - (E_WALL / 2 + D_POWER * kT / 2 - kT)) < 1e-3

# General energy rule at finite depth
for depth in (100.0, DEPTH):
    n = formula_order(K0, D0, WIDTH, depth)
    rule = n * E_WALL + (1 - n) * D_POWER * kT - kT
    assert abs(apparent_energy(depth, True, True) - rule) < 1e-3
example_fixed = apparent_energy(DEPTH)
example_both = apparent_energy(DEPTH, True, True)

# Supply through the gas above an isolated trench in an inert surface
rho = u_example * np.log(16 * LAYER / (np.pi * WIDTH)) / (np.pi * D0)
u_outer = solve_trench(K0, D0, WIDTH, DEPTH, layer=LAYER)[0]
n_outer = numerical_order(K0, D0, WIDTH, DEPTH, layer=LAYER)
n_outer_formula = formula_order(K0, D0, WIDTH, DEPTH) / (1 + rho)
assert abs(u_outer / u_example * (1 + rho) - 1) < 0.01
assert abs(n_outer - n_outer_formula) < 0.01
n_field = numerical_order(K0, D0, WIDTH, DEPTH, layer=LAYER, field_reacts=True)
assert n_field < n_outer

# Fast reaction: cross-section no longer uniform, half law must fail
fast_rate = 10 * D0 / WIDTH
n_fast = numerical_order(fast_rate, D0, WIDTH, 20.0, cells=40)
n_fast_coarse = numerical_order(fast_rate, D0, WIDTH, 20.0, cells=20)
assert abs(n_fast - n_fast_coarse) < 0.01
assert n_fast < 0.45

# Example over a temperature range, constant D and c0
print("INPUTS (rough round values)")
print(f"width {WIDTH:.1f} um, depth {DEPTH:.0f} um, temperature {T0:.0f} K")
print(f"intrinsic activation energy {E_WALL:.2f} eV")
print(f"wall rate constant {K0/1e4:.2f} cm/s, diffusivity {D0/1e8:.2f} cm2/s")
print(f"precursor {P_PRECURSOR:.1f} Torr in total {P_TOTAL:.0f} Torr")
print(f"precursor mass {MASS_U:.0f} u, metal atom volume {ATOM_VOLUME:.3f} nm3")
print(f"outer gas layer {LAYER/1000:.1f} mm, D grows as T^{D_POWER:.2f}")
print("RESULTS AT THE REFERENCE TEMPERATURE")
print(f"kB*T = {kT:.4f} eV")
print(f"mouth concentration = {c_mouth:.0f} molecules/um3")
print(f"penetration depth = {lam0:.1f} um")
print(f"k*w/D = {K0*WIDTH/D0:.5f}, b = w/(2 lambda) = {b0:.4f}")
print(f"deep formula uptake = {c_mouth*np.sqrt(2*K0*D0*WIDTH):.4e} molecules/(um s)")
print(f"2D uptake at example depth = {c_mouth*u_example:.4e} molecules/(um s)")
print("ORDER n: depth um, depth/lambda, 2D, formula")
for depth, phi, n_num, n_formula in order_rows:
    print(f"{depth:6.0f} {phi:6.2f} {n_num:8.4f} {n_formula:8.4f}")
print("CONSTANT D AND c0: T K, k cm/s, lambda um, L/lambda, 2D uptake 1/(um s)")
uptakes = {}
for T in (460.0, 480.0, 500.0):
    k_T = wall_rate(T)
    lam_T = penetration(k_T, D0, WIDTH)
    uptakes[T] = c_mouth * solve_trench(k_T, D0, WIDTH, DEPTH)[0]
    print(f"{T:.0f} {k_T/1e4:.4f} {lam_T:.1f} {DEPTH/lam_T:.2f} {uptakes[T]:.4e}")
print(f"wall rate ratio, 500 K to 460 K = {wall_rate(500.0)/wall_rate(460.0):.3f}")
print(f"uptake ratio, 500 K to 460 K = {uptakes[500.0]/uptakes[460.0]:.3f}")
range_energy = apparent_energy(DEPTH, T_low=460.0, T_high=500.0)
print(f"apparent energy from 460 K and 500 K = {range_energy:.4f} eV")
print("APPARENT ENERGY NEAR THE REFERENCE TEMPERATURE (2D)")
print(f"twice the depth, D and c0 constant = {deep_fixed:.4f} eV")
print(f"twice the depth, D varies = {deep_d:.4f} eV")
print(f"twice the depth, D and c0 vary = {deep_both:.4f} eV")
print(f"example depth, D and c0 constant = {example_fixed:.4f} eV")
print(f"example depth, D and c0 vary = {example_both:.4f} eV")

# Size of effects left out of the simple model
speed = np.sqrt(8 * constants.k * T0 / (np.pi * MASS_U * constants.atomic_mass))
free_path = 3 * D0 / (speed * 1e6)
growth = K0 * c_mouth * ATOM_VOLUME * 1e-9       # um/s at the mouth
narrowing_time = 0.05 * WIDTH / growth            # both walls, width down by 10 %
print("NEGLECTED EFFECTS")
print(f"outer/trench resistance rho = {rho:.4f}")
print(f"order with outer layer, inert surface: 2D {n_outer:.4f}, formula {n_outer_formula:.4f}")
print(f"energy for that order, D and c0 constant = {n_outer*E_WALL:.4f} eV")
print(f"order with outer layer, reacting surface: 2D {n_field:.4f}")
print(f"energy for that order, D and c0 constant = {n_field*E_WALL:.4f} eV")
print(f"order for fast reaction on this finite mesh, k*w/D = {fast_rate*WIDTH/D0:.0f}: 2D {n_fast:.3f}")
print(f"mean molecular speed = {speed:.0f} m/s")
print(f"reaction probability 4k/speed = {4*K0/(speed*1e6):.2e}")
print(f"transport free path 3D/speed = {free_path*1000:.0f} nm, over width = {free_path/WIDTH:.4f}")
print(f"growth at mouth = {growth*1000*60:.2f} nm/min")
print(f"time to narrow the mouth by 10 percent = {narrowing_time/60:.0f} min")
print(f"diffusion time L^2/D = {DEPTH**2/D0*1000:.1f} ms")
print(f"precursor mole fraction = {P_PRECURSOR/P_TOTAL:.2e}")
print("no test failed")
```

Running it gives:

```
INPUTS (rough round values)
width 5.0 um, depth 400 um, temperature 480 K
intrinsic activation energy 0.60 eV
wall rate constant 0.25 cm/s, diffusivity 0.10 cm2/s
precursor 0.1 Torr in total 760 Torr
precursor mass 350 u, metal atom volume 0.012 nm3
outer gas layer 1.0 mm, D grows as T^1.75
RESULTS AT THE REFERENCE TEMPERATURE
kB*T = 0.0414 eV
mouth concentration = 2012 molecules/um3
penetration depth = 100.0 um
k*w/D = 0.00125, b = w/(2 lambda) = 0.0250
deep formula uptake = 1.0059e+09 molecules/(um s)
2D uptake at example depth = 1.0051e+09 molecules/(um s)
ORDER n: depth um, depth/lambda, 2D, formula
    10   0.10   0.9947   0.9949
   100   1.00   0.7682   0.7684
   400   4.00   0.5025   0.5026
   800   8.00   0.4999   0.5000
CONSTANT D AND c0: T K, k cm/s, lambda um, L/lambda, 2D uptake 1/(um s)
460 0.1331 137.1 2.92 7.2967e+08
480 0.2500 100.0 4.00 1.0051e+09
500 0.4466 74.8 5.35 1.3441e+09
wall rate ratio, 500 K to 460 K = 3.357
uptake ratio, 500 K to 460 K = 1.842
apparent energy from 460 K and 500 K = 0.3027 eV
APPARENT ENERGY NEAR THE REFERENCE TEMPERATURE (2D)
twice the depth, D and c0 constant = 0.2999 eV
twice the depth, D varies = 0.3361 eV
twice the depth, D and c0 vary = 0.2948 eV
example depth, D and c0 constant = 0.3015 eV
example depth, D and c0 vary = 0.2961 eV
NEGLECTED EFFECTS
outer/trench resistance rho = 0.1102
order with outer layer, inert surface: 2D 0.4519, formula 0.4527
energy for that order, D and c0 constant = 0.2712 eV
order with outer layer, reacting surface: 2D 0.2611
energy for that order, D and c0 constant = 0.1566 eV
order for fast reaction on this finite mesh, k*w/D = 10: 2D 0.322
mean molecular speed = 170 m/s
reaction probability 4k/speed = 5.87e-05
transport free path 3D/speed = 176 nm, over width = 0.0352
growth at mouth = 3.62 nm/min
time to narrow the mouth by 10 percent = 69 min
diffusion time L^2/D = 16.0 ms
precursor mole fraction = 1.32e-04
no test failed
```
